# Tetrahedron proof of the first-shell Warren-Cowley limit in equiatomic fcc alloys

## Question

I am trying to describe atomic order in a Ga$_{0.5}$In$_{0.5}$P layer grown on GaAs. Ga and In share the cation sublattice, which is face-centred cubic, and I use the first-shell Warren-Cowley parameter

$$
\alpha_1 = 1-\frac{P(B|A)}{x_B},
$$

with A = Ga and B = In. Here $P(B|A)$ is the fraction of B among the nearest cation neighbours of A atoms, and $x_B$ is the overall fraction of B.

If every neighbour of every A atom were B, then $P(B|A)=1$, and with $x_B=1/2$ I would get $\alpha_1=-1$. I have been told that the true lower limit is $-1/3$ and that it follows from listing the occupations of a tetrahedron. I can list the 16 occupations, but I am stuck on the rest. Neighbouring tetrahedra share atoms, so they cannot be occupied independently. Why may I treat them one at a time? Do I count some bonds twice? Is $-1/3$ actually reached? And if I find $\alpha_1=0$, may I conclude that the alloy is random?

## Answer

You may treat the tetrahedra one at a time because a lower bound does not need them to be independent. If no tetrahedron can have a bond average below $-1/3$, the average over all of them cannot either, however they constrain one another. The sharing of atoms matters only when you ask whether the bound is reached, and that is settled by exhibiting a crystal that reaches it.

I assume that every cation site holds an A or a B atom, that the mean composition is exactly one half, and that the crystal is periodic or so large that its surface is negligible. No energy model or temperature enters. Small displacements of the atoms do not matter either, because "neighbour" refers to lattice sites.

### From the definition to a spin average

Put $\sigma=+1$ on each A atom and $\sigma=-1$ on each B atom. Let $m=\langle\sigma\rangle$ be the average over sites and $c=\langle\sigma_i\sigma_j\rangle$ the average over nearest-neighbour pairs. I keep $m$ general for now, since it will be needed later. The fractions are

$$
x_A=\frac{1+m}{2},\qquad x_B=\frac{1-m}{2}.
$$

The factor $(1+\sigma_i)/2$ equals 1 if site $i$ holds A and 0 otherwise, and $(1-\sigma_j)/2$ does the same for B on site $j$. The fraction of ordered neighbour pairs with A first and B second is therefore

$$
P(A,B)=\left\langle\frac{1+\sigma_i}{2}\,\frac{1-\sigma_j}{2}\right\rangle
=\frac{1+\langle\sigma_i\rangle-\langle\sigma_j\rangle-c}{4}.
$$

Every site has 12 neighbours, so it appears 12 times as first member and 12 times as second member. Both single-site averages equal $m$ and cancel, leaving $P(A,B)=(1-c)/4$. For the same reason the first member is A with probability $x_A$, so

$$
P(B|A)=\frac{P(A,B)}{x_A}=\frac{1-c}{2(1+m)},\qquad
\frac{P(B|A)}{x_B}=\frac{1-c}{1-m^2}.
$$

Subtracting from 1 gives

$$
\alpha_1=\frac{c-m^2}{1-m^2}. \tag{1}
$$

At equal composition $m=0$ and $\alpha_1=c$. The task is now to find the smallest possible average of $\sigma_i\sigma_j$ over bonds.

### Each bond belongs to one anion tetrahedron

Measure positions in units of half the cubic lattice constant. The cations sit at integer triples $\mathbf r=(x,y,z)$ with $x+y+z$ even, and their neighbours lie at the 12 vectors of type $(\pm1,\pm1,0)$ and permutations. There is one anion at $\mathbf r+(\tfrac12,\tfrac12,\tfrac12)$ for each cation $\mathbf r$. Its four cation neighbours are

$$
\mathbf r,\quad \mathbf r+(1,1,0),\quad \mathbf r+(1,0,1),\quad \mathbf r+(0,1,1).
$$

The differences between these corners are the six edges:

$$
(1,1,0),\ (1,0,1),\ (0,1,1),\ (0,-1,1),\ (-1,0,1),\ (-1,1,0).
$$

The 12 neighbour vectors form six opposite pairs, and this list contains one member of each pair. A given bond thus has the direction of just one edge of the tetrahedron, and just one translation $\mathbf r$ places that edge on the bond. Hence each bond lies in exactly one anion-centred tetrahedron.

The count agrees: there are six edges per tetrahedron and one tetrahedron per cation, while 12 neighbours per cation, with each bond shared by two cations, make six bonds per cation. Nothing is counted twice.

The sublattice also has tetrahedra with no anion at the centre. They are the inverted copies of the first set and cover each bond once more. Using both sets would count every bond twice, which leaves the average unchanged.

### The sixteen occupations

For one tetrahedron let $S=\sigma_1+\sigma_2+\sigma_3+\sigma_4$. Because $\sigma_i^2=1$,

$$
S^2=4+2\sum_{i<j}\sigma_i\sigma_j .
$$

The sum runs over the six edges, so the mean over the edges is

$$
q=\frac16\sum_{i<j}\sigma_i\sigma_j=\frac{S^2-4}{12}.
$$

With $n$ atoms of type A, $S=n-(4-n)=2n-4$, and the 16 occupations fall into five groups:

| A atoms $n$ | occupations | $S$ | $q$ |
|---|---|---|---|
| 0 | 1 | $-4$ | $1$ |
| 1 | 4 | $-2$ | $0$ |
| 2 | 6 | $0$ | $-1/3$ |
| 3 | 4 | $2$ | $0$ |
| 4 | 1 | $4$ | $1$ |

The value $q=-1$ is missing because a tetrahedron contains triangles. If atom 1 differs from atom 2, and atom 2 from atom 3, then atoms 1 and 3 are of the same kind. A triangle can have at most two unlike edges. In the best tetrahedron, with two A and two B, four edges are unlike and two are like, so $q=(2-4)/6=-1/3$.

### The bound and when it is reached

Let $f_n$ be the fraction of anion-centred tetrahedra with $n$ A atoms. Since each bond is covered once, the bond average is the tetrahedron average:

$$
\alpha_1=c=\sum_n f_n q_n=f_0+f_4-\tfrac13 f_2 .
$$

The fractions add up to 1, so $f_2=1-f_0-f_1-f_3-f_4$. Inserting this gives

$$
\alpha_1=-\frac13+\frac43\,(f_0+f_4)+\frac13\,(f_1+f_3). \tag{2}
$$

No fraction is negative, hence

$$
\boxed{\alpha_1\ge-\frac13}
$$

with equality if and only if $f_2=1$, that is, when the anions have two A and two B neighbours. Equation (2) also gives the price of each departure: a 3:1 tetrahedron costs $1/3$ and a 4:0 tetrahedron costs $4/3$, each weighted by its fraction.

The bound can be read as a neighbour count. From the definition, an A atom has on average $12\,x_B(1-\alpha_1)=6(1-\alpha_1)$ unlike neighbours, which is at most 8 out of 12. In a periodic crystal at the bound, every atom has 8: it belongs to four anion tetrahedra, each containing three of its 12 neighbours, and two of those three are unlike it.

The limit concerns the average over all atoms and all 12 directions. A single A atom may well be surrounded by 12 B atoms, but many of those B atoms are then neighbours of one another. Likewise, the correlation along one chosen bond direction can reach $-1$, as the second structure below shows.

Two structures reach the bound:

- **CuAu-type order**, $\sigma=(-1)^z$, has alternating (001) planes of A and B. The 4 neighbours in the plane are like and the 8 in adjacent planes are unlike, so $\alpha_1=(4-8)/12=-1/3$.
- **Chalcopyrite order**, $\sigma=(-1)^x s(z)$, where $s$ repeats as $+,+,-,-$. The four neighbours $(\pm1,\pm1,0)$ are unlike and contribute $-4$. A neighbour at $(\pm1,0,\pm1)$ contributes $-s(z)s(z\pm1)$, and one at $(0,\pm1,\pm1)$ contributes $+s(z)s(z\pm1)$. These cancel, and $\alpha_1=-4/12=-1/3$.

As an independent test, all 65536 occupations of a periodic cell of $4\times4\times2$ half lattice constants, with 16 cation sites, were enumerated, with $\alpha_1$ computed from its definition as a conditional probability. Of these, 12870 are equiatomic. Their lowest value is $-0.333333$, and the 30 occupations that have it are the ones in which all tetrahedra are 2:2. The number 30 belongs to this cell shape; the lowest value does not depend on it.

### Zero does not mean random

In a random equiatomic alloy the tetrahedron fractions are the multiplicities divided by 16: $0.0625$, $0.25$, $0.375$, $0.25$, $0.0625$. Then

$$
\alpha_1=2(0.0625)-\frac{0.375}{3}=0.
$$

Now take CuPt-type order, with alternating (111) planes: $\sigma=(-1)^{(x+y+z)/2}$. Of the 12 neighbour vectors, six leave $x+y+z$ unchanged and lead to like atoms. The other six change it by $\pm2$ and lead to unlike atoms. Therefore $\alpha_1=(6-6)/12=0$, although the crystal is perfectly ordered. Each tetrahedron has one corner in one plane and three in the next, so $f_1=f_3=1/2$, and equation (2) again gives $-1/3+1/3=0$.

The second shell separates the cases. It consists of the six vectors $(\pm2,0,0)$ and permutations. Let $\alpha_2$ be defined like $\alpha_1$ but for this shell.

- For CuPt-type order each vector changes $x+y+z$ by $\pm2$, so all six neighbours are unlike and $\alpha_2=-1$.
- For CuAu-type order $z$ changes by 0 or $\pm2$, so all six are like and $\alpha_2=1$.
- For chalcopyrite the four vectors along $x$ and $y$ lead to like atoms and the two along $z$ to unlike ones, so $\alpha_2=(4-2)/6=1/3$.
- For a random alloy $\alpha_2=0$.

So $\alpha_1=0$ does not establish randomness, and $\alpha_1=-1/3$ does not identify the structure. For the same reason $\alpha_1$ alone is not enough input for a band-structure calculation: a random alloy and a CuPt-type crystal share its value but present different potentials to the electrons.

### If the composition is not exactly one half

A layer lattice-matched to GaAs has slightly less In than Ga, so this case matters. Let $u=S/4$ for each tetrahedron. Every cation belongs to four anion tetrahedra, so the average of $u$ over tetrahedra is $m$. The possible values are $|u|=0,\tfrac12,1$, with $q=-\tfrac13,0,1$. For all three,

$$
q\ge\frac{2|u|-1}{3}\qquad\text{and}\qquad q\ge 2|u|-1 .
$$

The right-hand sides are $-\tfrac13,0,\tfrac13$ and $-1,0,1$ respectively. Averaging, and using $\langle|u|\rangle\ge|\langle u\rangle|=|m|$, gives

$$
c\ge\frac{2|m|-1}{3}\qquad\text{and}\qquad c\ge2|m|-1 .
$$

The first is the stronger for $|m|\le1/2$, the second for $|m|\ge1/2$. With the first, equation (1) yields

$$
\alpha_1+\frac13\ \ge\ \frac{(2|m|-1)-3m^2+(1-m^2)}{3(1-m^2)}
=\frac{2|m|\,(1-2|m|)}{3(1-m^2)},\qquad |m|\le\tfrac12. \tag{3}
$$

With the second,

$$
\alpha_1\ge\frac{2|m|-1-m^2}{1-m^2}=-\frac{(1-|m|)^2}{1-m^2}=-\frac{1-|m|}{1+|m|},\qquad \tfrac12\le|m|<1 .
$$

The right side of (3) is not negative in its range, and the last expression is at least $-1/3$ in its own. The value $-1/3$ is therefore a lower bound at every composition, and a small departure from one half only raises the limit. It returns to $-1/3$ at $|m|=1/2$, the 3:1 composition. In the 16-site cell, the lowest value found agrees with these limits for each number of A atoms from 1 to 15.

For an indium fraction of 0.48, $m=0.52-0.48=0.04$, and

$$
\alpha_1+\frac13\ge\frac{0.08\times0.92}{3\times0.9984}=0.0246 ,
$$

so $\alpha_1$ cannot fall below $-0.309$. A crystal can reach this limit: start from CuAu-type order and turn some B atoms into A atoms, no two of them neighbours. Every tetrahedron then has either two or three A atoms, and for these both inequalities behind (3) become equalities.

### If the layer is thin

A free surface removes tetrahedra, and here the bound can fail. Consider an (001) film of $N$ cation layers with $M$ cations each, wide enough that its edges do not matter. Each layer has $2M$ in-plane bonds, and each of the $N-1$ gaps is crossed by $4M$ bonds. The total is

$$
2MN+4M(N-1)=M(6N-4).
$$

Each gap contains $M$ complete anion tetrahedra, which together cover $6M(N-1)$ bonds. The remaining $2M$ bonds lie in the two surface layers and belong to no complete anion tetrahedron. A complete tetrahedron contributes at least $6\times(-1/3)=-2$ to the sum of $\sigma_i\sigma_j$, and a leftover bond at least $-1$. The sum is at least $-2M(N-1)-2M=-2MN$, so

$$
c\ge-\frac{2N}{6N-4}=-\frac13-\frac{2}{3(3N-2)} .
$$

The pattern $\sigma=(-1)^x$ reaches this: all in-plane bonds are unlike, and the bonds between layers cancel. For $N=1,2,3,4$ the limits are $-1$, $-0.5$, $-0.429$ and $-0.4$, which exhaustive enumeration of small equiatomic films confirms. A single layer is a square net. Its sites split like the squares of a chessboard into two sets, with every bond joining one set to the other, so all its bonds can be unlike.

In a film I use the bond average $c$, because surface atoms have fewer neighbours and the step that led to equation (1) no longer holds in general.

With a lattice constant of about 0.57 nm, the cation layers are about 0.28 nm apart. A layer 500 nm thick then has roughly 1800 of them, and the limit moves down by only $1.3\times10^{-4}$. This figure is for the bond average $c$ with both faces free and only bonds inside the film counted. On GaAs the lower face is not free: the cation sublattice continues as Ga, and the shift depends on whether the bonds to the substrate are counted. The correction matters for films a few layers thick, or for a probe that sees only the surface.

### If the order is incomplete

Suppose the sites are occupied independently, with mean spin $\eta\,\sigma^{\rm ref}$ on each site. Here $\sigma^{\rm ref}$ is the perfect pattern and $\eta$ runs from 0 (random) to 1 (perfect). For two different sites the average of the product is the product of the averages:

$$
\langle\sigma_i\sigma_j\rangle=\eta^2\sigma_i^{\rm ref}\sigma_j^{\rm ref}.
$$

For these equiatomic patterns, both $\alpha_1$ and $\alpha_2$ are thus multiplied by $\eta^2$. With $\eta=0.5$, CuAu-type order has $\alpha_1=-0.333\times0.25=-0.083$, far from the bound.

CuPt-type order keeps $\alpha_1=0$ at any $\eta$, while $\alpha_2$ becomes $-0.25$ at $\eta=0.5$. At that degree of order its tetrahedron fractions differ only slightly from the random ones, for a reason that can be worked out. Each reference tetrahedron is 3:1, so the product of its four reference spins is $-1$ and the mean product of the actual spins is $-\eta^4$. That product is $+1$ for even $n$ and $-1$ for odd $n$, hence

$$
f_0+f_2+f_4=\frac{1-\eta^4}{2}.
$$

Since $\alpha_1=0$ requires $f_0+f_4=f_2/3$, it follows that $f_2=\tfrac38(1-\eta^4)$. At $\eta=0.5$ this is 0.352, against 0.375 in the random alloy. At this degree of order a count of 2:2 anions is therefore a weak indicator. At $\eta=1$ it is a clear one, since $f_2$ falls to zero.

### What this means for your layer

The inputs used here (about 0.57 nm, 500 nm, an indium fraction of 0.48 and $\eta=0.5$) are rough typical values for GaInP on GaAs. CuPt-type order is known to occur in such layers, and for a single domain of it this model gives $\alpha_1=0$, as for a random alloy; antiphase boundaries can move $\alpha_1$ slightly to either side of zero. In neither case would your sample lie near $-1/3$. CuAu-type order serves here as a hypothetical comparison. For that case, relative to $-1/3$, incomplete order shifts $\alpha_1$ itself by $+0.25$; composition shifts the lower limit by $+0.025$, and two free surfaces would shift the limit of the bond average by $-1.3\times10^{-4}$. For these inputs, incomplete order sets how far $\alpha_1$ lies from $-1/3$; the bound itself does not assume order. Real layers may also have correlations between sites beyond the independent-site model; these change $\alpha_1$ by an amount not estimated here, but they cannot carry it below the geometric limit.

For your purpose, measure or compute at least $\alpha_2$ along with $\alpha_1$. A clearly negative $\alpha_2$ with $\alpha_1$ near zero is what CuPt-type order would give, though two shell averages do not by themselves prove a structure. The numerical output lists the tetrahedron fractions, $\alpha_1$ and $\alpha_2$ for the three ordered patterns at $\eta=1$ and $\eta=0.5$, and the fractions and $\alpha_1$ for the random alloy.

## Values computed for the example and the checks

```
Cations in geometry cell: 32
Nearest-neighbour bonds in geometry cell: 192
Anion tetrahedra containing each bond: 1
Tetrahedron with 0 A: occupations 1, edge mean 1.0000
Tetrahedron with 1 A: occupations 4, edge mean 0.0000
Tetrahedron with 2 A: occupations 6, edge mean -0.3333
Tetrahedron with 3 A: occupations 4, edge mean 0.0000
Tetrahedron with 4 A: occupations 1, edge mean 1.0000
Occupations of 16-site cell enumerated: 65536
Of these equiatomic: 12870
Lowest equiatomic alpha1 found: -0.333333
Equiatomic occupations at the bound: 30
Unlike neighbours of each atom at the bound: 8 of 12
Film of 1 cation layers, lowest pair correlation: -1.0000
Film of 2 cation layers, lowest pair correlation: -0.5000
Film of 3 cation layers, lowest pair correlation: -0.4286
Film of 4 cation layers, lowest pair correlation: -0.4000
Random alloy, f0..f4: 0.0625 0.2500 0.3750 0.2500 0.0625
Random alloy alpha1: 0.0000
CuAu-type full order, f0..f4: 0.0000 0.0000 1.0000 0.0000 0.0000
CuAu-type full order: alpha1 -0.3333, alpha2 1.0000
CuAu-type order 0.5, f0..f4: 0.0352 0.2344 0.4609 0.2344 0.0352
CuAu-type order 0.5: alpha1 -0.0833, alpha2 0.2500
chalcopyrite full order, f0..f4: 0.0000 0.0000 1.0000 0.0000 0.0000
chalcopyrite full order: alpha1 -0.3333, alpha2 0.3333
chalcopyrite order 0.5, f0..f4: 0.0352 0.2344 0.4609 0.2344 0.0352
chalcopyrite order 0.5: alpha1 -0.0833, alpha2 0.0833
CuPt-type full order, f0..f4: 0.0000 0.5000 0.0000 0.5000 0.0000
CuPt-type full order: alpha1 0.0000, alpha2 -1.0000
CuPt-type order 0.5, f0..f4: 0.0586 0.2656 0.3516 0.2656 0.0586
CuPt-type order 0.5: alpha1 0.0000, alpha2 -0.2500
Lattice constant (rough input): 0.565 nm
Layer thickness (input): 500 nm
Cation layers in the film: 1770
Indium fraction (rough input): 0.48; mean spin 0.04
Lowest possible alpha1 at this composition: -0.3088
Shift of the limit by composition: +0.0246
Shift of the limit by free surfaces: -1.26e-04
Shift of CuAu-type alpha1 by incomplete order: +0.2500
```
